LECTURER: Take a free-standing silicon membrane of thickness d = 10 nm, without built-in tension, and a wave of wave number q = 0.02 nm⁻¹ running along x. Two of its modes have a frequency that vanishes with q: a dilatational one, in which the faces move oppositely along the normal z, and a flexural one, in which they move together along z. Predict how both respond to four changes, made one at a time:
(1) d is doubled at fixed q.
(2) d is doubled at fixed frequency.
(3) The shear modulus G falls by 10 percent at fixed bulk modulus K, fixed q and fixed d.
(4) K rises by 10 percent at fixed G, q and d.

STUDENT: Silicon is cubic. Which G and K do you mean?

LECTURER: Those of an isotropic model slab. I give it the Voigt averages K = (C11 + 2C12)/3 and G = (C11 − C12 + 3C44)/5 of the compiled constants (Oses 2018) C11 = 165.64, C12 = 63.94 and C44 = 79.51 GPa. This gives K = 97.8 GPa and G = 68.0 GPa. The density is assumed to be ρ = 2300 kg/m³. With M = K + 4G/3, the bulk speeds are vₗ = √(M/ρ) and vₜ = √(G/ρ).

STUDENT: Before I predict anything, I want to see where the modes come from.

LECTURER: The faces lie at z = ±d/2, and the motion stays in the xz plane. Leave out the common factor exp i(qx − ωt), with ω the angular frequency. A gradient part plus a divergence-free part gives

uₓ = iqA cos az + bB cos bz
u_z = −aA sin az − iqB sin bz

The wave equations require a² = ω²/vₗ² − q² and b² = ω²/vₜ² − q². Hooke's law, with M(q² + a²) = G(q² + b²) = ρω², gives the stresses

σ_xz/G = −2iqaA sin az + (q² − b²)B sin bz
σ_zz/G = (q² − b²)A cos az − 2iqbB cos bz

Both vanish at the free faces. Nonzero amplitudes need a zero determinant, which for nonzero denominators reads

dilatational: tan(bd/2)/tan(ad/2) = −4abq²/(q² − b²)²

Shifting az and bz by π/2 gives the opposite parity and turns each tan into −1/tan:

flexural: tan(bd/2)/tan(ad/2) = −(q² − b²)²/(4abq²)

STUDENT: And for qd ≪ 1? Can I replace each tangent by its argument?

LECTURER: For the dilatational mode, yes. Write s = ω²/vₜ² and r = vₜ²/vₗ² = G/M. Then (q² − b²)² = −4a²q² becomes (2q² − s)² = 4q²(q² − rs). The nonzero root is s = 4(1 − r)q², so

ω_D = cq, with c = 2vₜ√(1 − r)

STUDENT: Then why not for the flexural mode?

LECTURER: The same replacement leaves 4b²q² + (q² − b²)² = s² = 0, so the cubic term of the tangent has to decide. With tan y ≈ y + y³/3, the leading terms are

s² − (d²/3)(1 − r)q⁴s = 0

Since s = 0 solves the full equation identically, the higher terms carry a factor s too, and they are smaller by powers of qd. The nonzero root gives

ω_F = q²d vₜ√((1 − r)/3) = cq²d/√12

For our slab, c = 8700 m/s, ω_D = 1.74 × 10¹¹ s⁻¹ and ω_F = 1.00 × 10¹⁰ s⁻¹. Now predict change 1.

STUDENT: A thicker slab is stiffer, but it is also heavier. Shouldn't the two cancel?

LECTURER: They cancel in stretching, where stiffness and mass per area both grow as d. In bending, a layer at height z is strained in proportion to z. The stiffness therefore grows as ∫z²dz, that is as d³, while the mass grows as d. So ω_F² grows as d². The prediction is no change for ω_D and a factor 2 for ω_F.

STUDENT: That is the limit. Your qd goes from 0.200 to 0.400, and neither is zero.

LECTURER: Then solve the two tangent equations numerically, with tan(iy) = i tanh y wherever a or b is imaginary. The flexural frequency rises by a factor 1.963, slightly below 2. The dilatational frequency changes by −0.039 percent. The predicted sign and size hold for bending, and the stretching mode barely moves.

STUDENT: For change 2, a thicker slab has a higher flexural frequency. So at fixed frequency its wavelength should shrink?

LECTURER: Follow the formula. At the old q the thicker slab would oscillate too fast. To return to the old frequency, q must fall, so the wavelength grows. Since q²d is fixed, the wavelength scales as √d.

STUDENT: Then 2π/q goes from 314 nm to 444 nm in the long-wave formula, and the dilatational wavelength stays put because ω_D contains no d.

LECTURER: Correct. Now change 3.

STUDENT: Both frequencies carry the factor vₜ, which goes as √G. Shouldn't both fall by 5.1 percent?

LECTURER: You have frozen r, but r = G/M falls with G, and √(1 − r) rises. To see what matters, stretch the slab slowly along x. With λ = M − 2G, the free faces demand Mε_zz + λεₓₓ = 0, so the slab thins. The remaining stiffness is

S = M − λ²/M = 4G(1 − G/M) = ρc²

Bending stretches and compresses layers in the same way, so both modes go as √S.

STUDENT: So the fall is smaller than I said. How much smaller?

LECTURER: Write S = 4G(K + G/3)/(K + 4G/3). For small changes, the relative change of ω is n_K times that of K plus n_G times that of G, where

n_K = KG/[2(K + G/3)(K + 4G/3)]
n_G = 1/2 − n_K

The sum is 1/2 because scaling K and G together scales S by the same factor. Here n_K = 0.146 and n_G = 0.354.

STUDENT: Then I predict −3.54 percent for both modes.

LECTURER: Putting the reduced G into c gives −3.68 percent. The sign is as predicted, and the difference comes from the finite step.

STUDENT: In change 4, K resists a change of volume. Surely the dilatational mode should respond more strongly than the flexural one?

LECTURER: Both contain the same c, so their relative responses are equal in the long-wave limit. The response is also weak, because the free faces let the slab thin when it is stretched. Even for K → ∞, S rises no further than 4G.

STUDENT: So the estimate is n_K times 10 percent, or +1.46 percent.

LECTURER: And the full formula for c gives +1.38 percent.

STUDENT: Do these percentages depend on the density you assumed?

LECTURER: No. At fixed q and ρ, each ratio of frequencies contains ρ in numerator and denominator alike, and it cancels. The frequencies in s⁻¹ do depend on it: they scale as 1/√ρ.